# Chamber pump-down with constant pumping speed and steady gas load: verification in Python

```python
"""Pump-down of a vacuum chamber with constant speed and steady gas load.

Result under test:
    p(t) = Q/S + (p0 - Q/S) exp(-S t/V)
    time to p1 = (V/S) ln[(p0 - Q/S)/(p1 - Q/S)],  p0 > p1 > Q/S
V: chamber volume (L), S: pumping speed at the chamber port (L/s),
Q: gas load (Torr L/s), p0: starting pressure (Torr), t: time (s).
The formula is compared with finite pump strokes, numerical integration
of the gas balance, and molecules followed in a box with an absorbing port.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

V, S, Q = 60.0, 200.0, 2.0e-5
p0, target = 3.0e-3, 1.2e-7
T = 300.0
tau, floor = V / S, Q / S


def pressure(t, start=p0):
    return floor + (start - floor) * np.exp(-t / tau)


def time_to(p1, volume=V, speed=S, load=Q):
    pf = load / speed
    return volume / speed * np.log((p0 - pf) / (p1 - pf))


def first_time(rhs, start, p1, t_end=10.0):
    """Numerical time at which the total pressure falls to p1."""
    def crossing(t, y):
        return np.sum(y) - p1
    crossing.terminal = True
    crossing.direction = -1
    sol = solve_ivp(rhs, (0, t_end), start, method="DOP853", rtol=1e-10,
                    atol=1e-17, max_step=0.05, events=crossing)
    assert sol.success
    return sol.t_events[0][0] if len(sol.t_events[0]) else np.inf


def balance(t, y):
    return (Q - S * y) / V


# Finite strokes: gas expands into an extra volume, which is then discarded.
def stroke_pump(t_end, strokes):
    dt = t_end / strokes
    p = p0
    for _ in range(strokes):
        p = (p * V + Q * dt) / (V + S * dt)
    return p


t_check = 10 * tau
coarse = stroke_pump(t_check, 20000)
fine = stroke_pump(t_check, 40000)
extrapolated = 2 * fine - coarse
assert abs(extrapolated / pressure(t_check) - 1) < 1e-5
error_ratio = (coarse - pressure(t_check)) / (fine - pressure(t_check))
assert abs(error_ratio - 2) < 0.02

# Integration of the balance from above and from below the floor.
times = np.array([0.1, 0.3, 1.0, 2.0, 3.0, 4.0])
for start in (p0, 5 * floor, floor / 4):
    sol = solve_ivp(balance, (0, 4.0), [start], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-17, max_step=0.05)
    assert np.allclose(sol.y[0], pressure(times, start), rtol=1e-6, atol=0)

t_target = time_to(target)
t_numeric = first_time(balance, [p0], target)
assert abs(t_numeric - t_target) < 1e-5
assert np.isinf(first_time(balance, [p0], 0.9 * floor))

# Changes of design, each integrated separately.
variants = {"S doubled": (V, 2 * S, Q), "V doubled": (2 * V, S, Q),
            "Q halved": (V, S, Q / 2)}
for vol, speed, load in variants.values():
    numeric = first_time(lambda t, y: (load - speed * y) / vol, [p0], target)
    assert abs(numeric - time_to(target, vol, speed, load)) < 1e-5

# Pump valve shut: the solution must become a linear pressure rise.
v, s, q, a, x = sp.symbols("v s q a x", positive=True)
symbolic = q / s + (a - q / s) * sp.exp(-s * x / v)
assert sp.simplify(sp.limit(symbolic, s, 0) - (a + q * x / v)) == 0

# Molecules in a cube: diffuse walls, square absorbing port in one wall.
mass = 39.95 * const.atomic_mass
sigma = np.sqrt(const.k * T / mass)
mean_speed = np.sqrt(8 * const.k * T / (np.pi * mass))
side = (V * 1e-3) ** (1 / 3)
port_area = 4 * S * 1e-3 / mean_speed
port_side = np.sqrt(port_area)


def molecule_lifetimes(number, seed):
    rng = np.random.default_rng(seed)
    pos = rng.random((number, 3)) * side
    vel = rng.normal(0, sigma, (number, 3))
    clock = np.zeros(number)
    lifetimes = []
    while len(clock):
        wall = np.where(vel > 0, side, 0.0)
        flights = (wall - pos) / vel
        axis = np.argmin(flights, axis=1)
        rows = np.arange(len(clock))
        flight = flights[rows, axis]
        clock = clock + flight
        pos = np.clip(pos + vel * flight[:, None], 0, side)
        upper = vel[rows, axis] > 0
        pos[rows, axis] = np.where(upper, side, 0.0)
        in_port = ((axis == 2) & ~upper
                   & (abs(pos[:, 0] - side / 2) < port_side / 2)
                   & (abs(pos[:, 1] - side / 2) < port_side / 2))
        lifetimes.extend(clock[in_port])
        vel = rng.normal(0, sigma, vel.shape)
        normal = sigma * np.sqrt(-2 * np.log(1 - rng.random(len(clock))))
        vel[rows, axis] = np.where(upper, -normal, normal)
        keep = ~in_port
        pos, vel, clock = pos[keep], vel[keep], clock[keep]
    return np.array(lifetimes)


n_molecules = 10000
lifetimes = molecule_lifetimes(n_molecules, 7)
mean_life = lifetimes.mean()
life_error = lifetimes.std() / np.sqrt(n_molecules)
survival = np.mean(lifetimes > tau)
# Tolerances are about four statistical standard errors.
assert abs(mean_life / tau - 1) < 0.04
assert abs(survival - np.exp(-1)) < 0.02

# Neglected effects for the same chamber.
half_speed_pressure = 3.0e-3
t_slow_pump = first_time(
    lambda t, y: (Q - S * y / (1 + y / half_speed_pressure)) / V,
    [p0], target)

line_lag = 0.1
argon_load = S * p0 - Q
t_line = first_time(
    lambda t, y: (Q + argon_load * np.exp(-t / line_lag) - S * y) / V,
    [p0], target)

S_water = S * np.sqrt(39.95 / 18.015)
floor_water = Q / S_water
t_water = first_time(
    lambda t, y: np.array([-S * y[0], Q - S_water * y[1]]) / V,
    [p0 - floor_water, floor_water], target)

age = 10 * 3600.0
later = 2 * age
p_later = quad(lambda u: Q * age / (later - u) * np.exp(-u / tau) / V,
               0, 40 * tau, epsabs=0, epsrel=1e-9)[0]
assert abs(p_later / (floor / 2) - 1) < 1e-4
load_drift = t_target / (age + t_target)

diameter = 0.36e-9
free_path = const.k * T / (np.sqrt(2) * np.pi * diameter**2
                          * p0 * const.torr)
diffusion = free_path * mean_speed / 3
mixing_time = side**2 / (np.pi**2 * diffusion)
assert mixing_time < 0.1 * tau

sccm = const.atm * 1e-6 / (const.k * 273.15) / 60
argon_sccm = argon_load * const.torr * 1e-3 / (const.k * T) / sccm
t_no_load = tau * np.log(p0 / target)

print(f"chamber volume V = {V:.0f} L")
print(f"pumping speed S = {S:.0f} L/s")
print(f"gas load Q = {Q:.1e} Torr L/s")
print(f"starting pressure p0 = {p0:.1e} Torr")
print(f"target pressure = {target:.1e} Torr")
print(f"gas temperature = {T:.0f} K")
print(f"argon flow before shut-off = {argon_sccm:.1f} sccm")
print(f"time constant V/S = {tau:.3f} s")
print(f"pressure floor Q/S = {floor:.2e} Torr")
print(f"pressure floor Q/S = {floor * const.torr:.2e} Pa")
for t in (0.3, 1.0, 2.0, 3.0, 4.0):
    print(f"pressure at {t:.1f} s = {pressure(t):.3e} Torr")
print(f"log argument for target = {(p0-floor)/(target-floor):.4e}")
print(f"time to target, formula = {t_target:.4f} s")
print(f"time to target, integration = {t_numeric:.4f} s")
print(f"time to target if Q is ignored = {t_no_load:.4f} s")
for name, (vol, speed, load) in variants.items():
    print(f"{name}: V/S = {vol/speed:.3f} s, "
          f"Q/S = {load/speed:.2e} Torr, "
          f"time to target = {time_to(target, vol, speed, load):.3f} s")
print(f"pressure rise with pump valve shut = {Q/V:.2e} Torr/s")
print(f"stroke pump, extrapolated, at {t_check:.1f} s = "
      f"{extrapolated:.5e} Torr")
print(f"formula at {t_check:.1f} s = {pressure(t_check):.5e} Torr")
print(f"argon mean speed = {mean_speed:.1f} m/s")
print(f"effective capture area = {port_area*1e4:.2f} cm2")
print(f"side of cubic chamber = {side*100:.1f} cm")
print(f"number of molecules followed = {n_molecules}")
print(f"mean molecular lifetime = {mean_life:.4f} s")
print(f"standard error of lifetime = {life_error:.4f} s")
print(f"fraction surviving at V/S = {survival:.4f}")
print(f"1/e = {np.exp(-1):.4f}")
print(f"slower pump at start: time to target = {t_slow_pump:.3f} s")
print(f"assumed argon line lag = {line_lag:.1f} s")
print(f"with line lag: time to target = {t_line:.3f} s")
print(f"water pumping speed, port-limited = {S_water:.0f} L/s")
print(f"floor if load is water = {floor_water:.2e} Torr")
print(f"water load: time to target = {t_water:.3f} s")
print(f"inverse-time load: drift during pump-down = {load_drift*100:.4f} %")
print(f"inverse-time load: floor after another {age/3600:.0f} h = {p_later:.2e} Torr")
print(f"assumed argon diameter = {diameter*1e9:.2f} nm")
print(f"argon mean free path at p0 = {free_path*100:.2f} cm")
print(f"rough diffusive mixing time at p0 = {mixing_time*1000:.1f} ms")
print("done: every assertion held")
```

Printed output:

```
chamber volume V = 60 L
pumping speed S = 200 L/s
gas load Q = 2.0e-05 Torr L/s
starting pressure p0 = 3.0e-03 Torr
target pressure = 1.2e-07 Torr
gas temperature = 300 K
argon flow before shut-off = 43.1 sccm
time constant V/S = 0.300 s
pressure floor Q/S = 1.00e-07 Torr
pressure floor Q/S = 1.33e-05 Pa
pressure at 0.3 s = 1.104e-03 Torr
pressure at 1.0 s = 1.071e-04 Torr
pressure at 2.0 s = 3.918e-06 Torr
pressure at 3.0 s = 2.362e-07 Torr
pressure at 4.0 s = 1.049e-07 Torr
log argument for target = 1.5000e+05
time to target, formula = 3.5755 s
time to target, integration = 3.5755 s
time to target if Q is ignored = 3.0380 s
S doubled: V/S = 0.150 s, Q/S = 5.00e-08 Torr, time to target = 1.600 s
V doubled: V/S = 0.600 s, Q/S = 1.00e-07 Torr, time to target = 7.151 s
Q halved: V/S = 0.300 s, Q/S = 5.00e-08 Torr, time to target = 3.200 s
pressure rise with pump valve shut = 3.33e-07 Torr/s
stroke pump, extrapolated, at 3.0 s = 2.36195e-07 Torr
formula at 3.0 s = 2.36195e-07 Torr
argon mean speed = 398.7 m/s
effective capture area = 20.06 cm2
side of cubic chamber = 39.1 cm
number of molecules followed = 10000
mean molecular lifetime = 0.2934 s
standard error of lifetime = 0.0029 s
fraction surviving at V/S = 0.3601
1/e = 0.3679
slower pump at start: time to target = 3.876 s
assumed argon line lag = 0.1 s
with line lag: time to target = 3.697 s
water pumping speed, port-limited = 298 L/s
floor if load is water = 6.72e-08 Torr
water load: time to target = 3.284 s
inverse-time load: drift during pump-down = 0.0099 %
inverse-time load: floor after another 10 h = 5.00e-08 Torr
assumed argon diameter = 0.36 nm
argon mean free path at p0 = 1.80 cm
rough diffusive mixing time at p0 = 6.5 ms
done: every assertion held
```
